**Excess grain-boundary conductance from a Gouy-Chapman layer**

The program tests $\Delta Y=2se\lambda c_\infty(\sqrt\zeta-1)(u_a-u_b/\sqrt\zeta)$ and its strong-accumulation limit $s\,u_a\sqrt{2\varepsilon kT c_0}$. Here $s$ is the number of space-charge sides, $\lambda$ the Debye length, $c_\infty$ the bulk concentration of each carrier, $c_0$ the core-edge concentration of the accumulated carrier, $\zeta=c_0/c_\infty$, and $u_a$, $u_b$ are the mobilities of the accumulated and depleted carriers. Poisson's equation is integrated inward from its linear tail, and assertions compare the result with the formulas for the edge slope, both carrier excesses, the conductance and the local exponent. Further assertions cover the loss of dependence on $c_\infty$, the negative excess caused by a fast depleted carrier, and the spatial profile, the last against a finite-difference solution. For the lead fluoride example with rough round parameters, the output gives 0.1030 nS from the exact formula and 0.1083 nS from the limit. The local exponent falls from 0.93 at $c_0=10^{17}$ cm⁻³ to 0.51 at $10^{20}$ cm⁻³. The printed changes due to discrete planes, finite grains, Coulomb correlation and 1 or 10 ppm of a dopant with the charge sign of the depleted carrier are each below 5 % at $c_0=10^{19}$ cm⁻³. They are estimates of neglected effects, and the correlation figure is a rough local one that probably overstates the effect. Higher dopant levels, or a dopant of the opposite charge sign, can change the excess much more.

## Check in Python

```python
"""
Excess conductance parallel to a grain boundary with Gouy-Chapman layers.

Result under test, for two mobile carriers of charge +e and -e:
  dY = 2 s e lam cb (sqrt(z) - 1) (ua - ub / sqrt(z))
  dY -> s ua sqrt(2 eps kT c0)   when sqrt(z) >> 1 and sqrt(z) >> ub/ua
s: number of sides, lam: Debye length sqrt(eps kT / (2 e^2 cb)),
cb: bulk concentration of each carrier, c0: core-edge concentration of the
accumulated carrier, z = c0/cb, ua and ub: mobilities of the accumulated and
the depleted carrier. psi = ln(c/cb) of the accumulated carrier (no dopant).
SI units inside the program; lengths in the solvers are in units of lam.
"""
import numpy as np
from scipy.constants import e, k, epsilon_0, pi
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded


def integrate_inward(zeta, dopant=0.0):
    """Integrate Poisson's equation from the linear tail to the core edge.

    Concentrations are in units of the undoped bulk value. The dopant is
    fixed, with the charge sign of the depleted carrier.
    Returns excess of both carriers (units lam*cb) and |dpsi/dx| at the edge.
    """
    va = 0.5 * (dopant + np.sqrt(dopant**2 + 4.0))
    vb = 1.0 / va
    psi_edge = np.log(zeta / va)
    decay = np.sqrt(0.5 * (va + vb))
    small = 1e-5

    def rhs(s, y):
        gain_a = va * np.expm1(y[0])
        gain_b = vb * np.expm1(-y[0])
        return [y[1], 0.5 * (gain_a - gain_b), gain_a, gain_b]

    def at_edge(s, y):
        return y[0] - psi_edge
    at_edge.terminal = True

    start = [small, decay * small, va * small / decay, -vb * small / decay]
    sol = solve_ivp(rhs, (0.0, 100.0), start, method="DOP853",
                    events=at_edge, rtol=1e-11, atol=1e-14)
    assert len(sol.y_events[0]) == 1
    end = sol.y_events[0][0]
    return end[2], end[3], end[1]


def solve_sheets(psi_edge, step, count):
    """Potential on equally spaced charged sheets; zero field at the far end."""
    j = np.arange(count + 1)
    psi = psi_edge * np.cosh((count - j) * step) / np.cosh(count * step)
    converged = False
    for _ in range(80):
        inner = psi[1:]
        right = np.append(psi[2:], psi[-2])
        residual = psi[:-1] - 2 * inner + right - step**2 * np.sinh(inner)
        bands = np.ones((3, count))
        bands[1] = -2 - step**2 * np.cosh(inner)
        bands[2, -2] = 2.0
        change = solve_banded((1, 1), bands, -residual)
        psi[1:] += change
        if np.max(np.abs(change)) < 1e-8:
            converged = True
            break
    assert converged
    return psi


def trapezoid(values, step):
    return step * (values.sum() - 0.5 * (values[0] + values[-1]))


def debye(eps, temp, cb):
    return np.sqrt(eps * k * temp / (2 * e**2 * cb))


def sheet_exact(eps, temp, cb, c0, ua, ub, sides):
    y = np.sqrt(c0 / cb)
    return (2 * sides * e * debye(eps, temp, cb) * cb
            * (y - 1) * (ua - ub / y))


def sheet_limit(eps, temp, c0, ua, sides):
    return sides * ua * np.sqrt(2 * eps * k * temp * c0)


def sheet_numeric(eps, temp, cb, c0, ua, ub, sides, dopant=0.0):
    na, nb, _ = integrate_inward(c0 / cb, dopant)
    return sides * e * debye(eps, temp, cb) * cb * (ua * na + ub * nb)


def exponent_formula(zeta, r):
    y = np.sqrt(zeta)
    return 0.5 * (y / (y - 1) + r / (y - r))


# Round, only roughly typical parameters for cubic lead fluoride
temp = 400.0
eps_r = 30.0
eps = eps_r * epsilon_0
cb = 2e16 * 1e6
c0 = 1e19 * 1e6
ua = 1e-4 * 1e-4
ub = 1e-5 * 1e-4
sides = 2
lattice = 0.59e-9
plane = lattice / 2
site_density = 8 / lattice**3

lam = debye(eps, temp, cb)
zeta = c0 / cb
root = np.sqrt(zeta)
psi0 = np.log(zeta)
r = ub / ua
length = 2 * lam / root

# Carrier excesses and edge slope against direct integration
for z in (1.5, 10.0, 500.0, 1e4, 1e6):
    na, nb, slope = integrate_inward(z)
    assert abs(na / (2 * (np.sqrt(z) - 1)) - 1) < 1e-6
    assert abs(nb / (2 * (1 / np.sqrt(z) - 1)) - 1) < 1e-6
    assert abs(slope / (2 * np.sinh(np.log(z) / 2)) - 1) < 1e-6

# Conductance in physical units
dy_exact = sheet_exact(eps, temp, cb, c0, ua, ub, sides)
dy_limit = sheet_limit(eps, temp, c0, ua, sides)
dy_numeric = sheet_numeric(eps, temp, cb, c0, ua, ub, sides)
assert abs(dy_numeric / dy_exact - 1) < 1e-6

# Bulk concentration drops out at fixed core-edge concentration
gaps = []
for bulk in (1e21, 1e19):
    ratio = sheet_numeric(eps, temp, bulk, c0, ua, ub, sides) / dy_limit
    gaps.append(1 - ratio)
    leading = (1 + r) * np.sqrt(bulk / c0)
    assert abs(gaps[-1] / leading - 1) < 0.02
assert gaps[1] < 0.002

# Local exponent from numerical conductances, for slow and fast counter carrier
for ratio_b in (0.1, 3.0):
    for z in (100.0, 1e4, 1e6):
        logs = []
        for factor in (1.01, 1 / 1.01):
            na, nb, _ = integrate_inward(z * factor)
            logs.append(np.log(na + ratio_b * nb))
        numeric = (logs[0] - logs[1]) / (2 * np.log(1.01))
        assert abs(numeric - exponent_formula(z, ratio_b)) < 1e-4
    assert abs(numeric - 0.5) < 0.003

# A fast depleted carrier makes the excess negative below sqrt(z) = ub/ua
signs = []
for y in (3.0, 5.0, 10.0):
    na, nb, _ = integrate_inward(y**2)
    signs.append(na + 5.0 * nb)
assert signs[0] < -0.1 and abs(signs[1]) < 1e-5 and signs[2] > 0.1

# Profile and carrier shares against a finite-difference solution
step = 0.001
psi = solve_sheets(psi0, step, 15000)
x = step * np.arange(psi.size)
theta = np.tanh(psi0 / 4)


def root_profile(x_over_lam):
    t = theta * np.exp(-x_over_lam)
    return (1 + t) / (1 - t)


assert np.max(np.abs(np.exp(psi) / root_profile(x)**2 - 1)) < 1e-3
near = x < length / lam
approx = zeta / (1 + x * lam / length)**2
assert np.max(np.abs(approx[near] / np.exp(psi[near]) - 1)) < 0.01
excess = np.expm1(psi)
total_fd = trapezoid(excess, step)
assert abs(total_fd / (2 * (root - 1)) - 1) < 5e-4


def share_within(distance):
    return (root - root_profile(distance / lam)) / (root - 1)


cumulative = np.append(0, np.cumsum(0.5 * step * (excess[1:] + excess[:-1])))
for distance in (plane, length):
    share_fd = np.interp(distance / lam, x, cumulative) / total_fd
    assert abs(share_fd - share_within(distance)) < 1e-3

# Sizes of neglected effects
continuum = 2 * (root - 1)
h = plane / lam
psi_planes = solve_sheets(psi0, h, int(15 / h))
planes_change = h * np.expm1(psi_planes).sum() / continuum - 1

grain_change = {}
for width in (100e-9, 1000e-9):
    count = int(round(width / 2 / 0.05e-9))
    h = width / 2 / lam / count
    psi_grain = solve_sheets(psi0, h, count)
    grain_change[width] = trapezoid(np.expm1(psi_grain), h) / continuum - 1

dopant_change = {}
for ppm in (1, 10):
    dop = ppm * 1e-6 * site_density / cb
    doped = sheet_numeric(eps, temp, cb, c0, ua, ub, sides, dop)
    dopant_change[ppm] = doped / dy_exact - 1

bjerrum = e**2 / (4 * pi * eps * k * temp)
kappa = np.sqrt(4 * pi * bjerrum * c0)
correlation_change = -kappa * bjerrum / 12

n_a = 2 * lam * cb * (root - 1)
n_b = 2 * lam * cb * (1 / root - 1)
field = 2 * k * temp / (e * lam) * np.sinh(psi0 / 2)
assert abs(eps * field / (e * (n_a - n_b)) - 1) < 1e-9
sigma = e * cb * (ua + ub)

print("PbF2 boundary, rough round parameters")
print(f"temperature: {temp:.0f} K")
print(f"thermal voltage kT/e: {k*temp/e*1e3:.2f} mV")
print(f"relative permittivity: {eps_r:.0f}")
print(f"bulk concentration: {cb*1e-6:.2e} cm^-3")
print(f"core-edge concentration: {c0*1e-6:.2e} cm^-3")
print(f"vacancy mobility: {ua*1e4:.1e} cm2/Vs")
print(f"interstitial mobility: {ub*1e4:.1e} cm2/Vs")
print(f"lattice parameter: {lattice*1e9:.2f} nm")
print(f"anion plane spacing: {plane*1e9:.3f} nm")
print(f"concentration ratio zeta: {zeta:.1f}")
print(f"sqrt(zeta): {root:.3f}")
print(f"reduced edge potential: {psi0:.3f}")
print(f"edge potential magnitude: {psi0*k*temp/e:.4f} V")
print(f"Debye length: {lam*1e9:.2f} nm")
print(f"layer thickness l: {length*1e9:.3f} nm")
print(f"edge field: {field*1e-8:.3f} MV/cm")
print(f"vacancy excess, one side: {n_a*1e-4:.3e} cm^-2")
print(f"interstitial excess, one side: {n_b*1e-4:.3e} cm^-2")
print(f"core charge magnitude: {2*eps*field*1e2:.3f} uC/cm2")
print(f"excess conductance, exact: {dy_exact*1e9:.4f} nS")
print(f"excess conductance, integrated: {dy_numeric*1e9:.4f} nS")
print(f"excess conductance, limit: {dy_limit*1e9:.4f} nS")
print(f"exact/limit: {dy_exact/dy_limit:.4f}")
print(f"local exponent: {exponent_formula(zeta, r):.4f}")
print(f"bulk conductivity: {sigma*1e-2:.3e} S/cm")
print(f"equivalent bulk thickness: {dy_exact/sigma*1e9:.0f} nm")
print(f"excess/bulk, boundaries 1000 nm apart: {dy_exact/sigma/1e-6:.2f}")
print(f"vacancy share within l: {100*share_within(length):.1f} %")
print("c0 (cm^-3) | exact (nS) | limit (nS) | exponent | l (nm)")
for edge in (1e17, 1e18, 1e19, 1e20):
    c = edge * 1e6
    ex = sheet_exact(eps, temp, cb, c, ua, ub, sides) * 1e9
    li = sheet_limit(eps, temp, c, ua, sides) * 1e9
    p = exponent_formula(c / cb, r)
    th = 2 * lam / np.sqrt(c / cb) * 1e9
    print(f"{edge:.0e} | {ex:.5f} | {li:.5f} | {p:.4f} | {th:.2f}")
print("Neglected effects, change of the excess at fixed c0")
print(f"discrete anion planes: {100*planes_change:+.1f} %")
for ppm, change in dopant_change.items():
    print(f"dopant {ppm} ppm of anion sites: {100*change:+.1f} %")
for width, change in grain_change.items():
    print(f"grain width {width*1e9:.0f} nm: {100*change:+.1f} %")
print(f"Bjerrum length: {bjerrum*1e9:.2f} nm")
print(f"edge screening length 1/kappa: {1e9/kappa:.2f} nm")
print(f"Coulomb correlation, rough: {100*correlation_change:+.1f} %")
print(f"anion site density: {site_density*1e-6:.2e} cm^-3")
print(f"site filling at core edge: {100*c0/site_density:.3f} %")
print(f"vacancy share in one spacing: {100*share_within(plane):.1f} %")
print("no test failed")
```

Output:

```
PbF2 boundary, rough round parameters
temperature: 400 K
thermal voltage kT/e: 34.47 mV
relative permittivity: 30
bulk concentration: 2.00e+16 cm^-3
core-edge concentration: 1.00e+19 cm^-3
vacancy mobility: 1.0e-04 cm2/Vs
interstitial mobility: 1.0e-05 cm2/Vs
lattice parameter: 0.59 nm
anion plane spacing: 0.295 nm
concentration ratio zeta: 500.0
sqrt(zeta): 22.361
reduced edge potential: 6.215
edge potential magnitude: 0.2142 V
Debye length: 37.80 nm
layer thickness l: 3.381 nm
edge field: 0.204 MV/cm
vacancy excess, one side: 3.230e+12 cm^-2
interstitial excess, one side: -1.444e+11 cm^-2
core charge magnitude: 1.081 uC/cm2
excess conductance, exact: 0.1030 nS
excess conductance, integrated: 0.1030 nS
excess conductance, limit: 0.1083 nS
exact/limit: 0.9510
local exponent: 0.5257
bulk conductivity: 3.525e-07 S/cm
equivalent bulk thickness: 2923 nm
excess/bulk, boundaries 1000 nm apart: 2.92
vacancy share within l: 52.2 %
c0 (cm^-3) | exact (nS) | limit (nS) | exponent | l (nm)
1e+17 | 0.00572 | 0.01083 | 0.9279 | 33.81
1e+18 | 0.02900 | 0.03426 | 0.5895 | 10.69
1e+19 | 0.10302 | 0.10833 | 0.5257 | 3.38
1e+20 | 0.33725 | 0.34257 | 0.5079 | 1.07
Neglected effects, change of the excess at fixed c0
discrete anion planes: +4.7 %
dopant 1 ppm of anion sites: +2.2 %
dopant 10 ppm of anion sites: -4.0 %
grain width 100 nm: +1.4 %
grain width 1000 nm: +0.0 %
Bjerrum length: 1.39 nm
edge screening length 1/kappa: 2.39 nm
Coulomb correlation, rough: -4.9 %
anion site density: 3.90e+22 cm^-3
site filling at core edge: 0.026 %
vacancy share in one spacing: 8.4 %
no test failed
```
